**Bound lines of a perturbed Rydberg series sample a Fano profile**

The program tests \(D_n^2\,(dn/dE)=B(q+\varepsilon)^2/(1+\varepsilon^2)\) for a two-channel model with one interloper. Here \(D_n\) is the radial dipole amplitude of level \(n\), \(dn/dE\) the level density, \(B\) the background strength density, \(q\) the profile index and \(\varepsilon\) the reduced energy. Levels and amplitudes come from diagonalization, while the profile parameters come from outward integration matched to Coulomb functions. The program asserts that the two agree for level positions and for line strengths with both relative signs of the lower state's components. It also asserts that the weakest scaled line is next to the predicted zero, that the background amplitude changes sign relative to the interloper component, and that a mixture darkening one level puts the zero on that level. With the interloper above the first threshold, it asserts agreement between the formula and a directly integrated continuum. The output shows \(q=2.84\) with a zero below the interloper for equal signs, and \(q=-0.84\) with a zero above it for opposite signs.

## Program and output

```python
"""
Result under test: for a Rydberg series (channel 1) perturbed by an interloper
of channel 2, the squared dipole amplitude of bound level n obeys
    D_n^2 * dn/dE = B (q + eps)^2 / (1 + eps^2),
a Fano profile sampled at the levels, with a zero at eps = -q.
Symbols (atomic units inside the program, energies relative to threshold 1):
  nu1, nu2  effective quantum numbers      K    short-range reaction matrix
  eps       reduced energy                 q    Fano profile index
  B         background strength density    gap  threshold 2 minus threshold 1
Side one: diagonalization in a Sturmian basis gives levels and amplitudes.
Side two: outward integration matched to Coulomb functions gives K, q, eps, B.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.interpolate import BarycentricInterpolator
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre

mp.mp.dps = 30
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# Model: V_ij(r) = strength_ij exp(-r^2/range^2), plus -1/r in both channels
strength = np.array([[-0.20, 0.25], [0.25, -0.30]])
pot_range = 2.0
zeta = 3.0                                # lower p orbital: r^2 exp(-zeta r)
lower_energy = -zeta**2 / 2
orbital_norm = np.sqrt((2 * zeta)**5 / 24)
weights = np.array([0.7, 0.3])            # channel weights of the lower state
mix_plus = np.sqrt(weights)
mix_minus = mix_plus * np.array([1, -1])
bare_below, bare_above = -0.007, 0.008    # bare interloper energies
r_match = 10.0


def source(r):
    """r times the radial function of the lower orbital."""
    return orbital_norm * r**3 * np.exp(-zeta * r)


# ---------- Side one: Sturmian diagonalization ----------
size, lam = 150, 0.2
k = np.arange(1, size + 1)
off = -0.5 * np.sqrt(k[:-1] * k[1:]) / lam
overlap = np.diag(k / lam) + np.diag(off, 1) + np.diag(off, -1)
h_coulomb = np.diag(lam * k - 1.0) - 0.5 * lam**2 * overlap
nodes, gl_weights = np.polynomial.legendre.leggauss(240)
r_grid, w_grid = 6 * (nodes + 1), 6 * gl_weights
x_grid = 2 * lam * r_grid
basis = np.array([x_grid * np.exp(-x_grid / 2)
                  * eval_genlaguerre(j - 1, 1, x_grid) / np.sqrt(j) for j in k])
gauss = (basis * (w_grid * np.exp(-(r_grid / pot_range)**2))) @ basis.T
source_vec = basis @ (w_grid * source(r_grid))

bare_e, bare_v = eigh(h_coulomb + strength[1, 1] * gauss, overlap)
bare_level, bare_state = bare_e[2], bare_v[:, 2]     # third s level, channel 2
gap = bare_below - bare_level
gap_above = bare_above - bare_level

H = np.block([[h_coulomb + strength[0, 0] * gauss, strength[0, 1] * gauss],
              [strength[1, 0] * gauss,
               h_coulomb + strength[1, 1] * gauss + gap * overlap]])
zero_block = np.zeros_like(overlap)
S = np.block([[overlap, zero_block], [zero_block, overlap]])
all_e, all_v = eigh(H, S)
chosen = (all_e > -0.0155) & (all_e < -0.0015)
E = all_e[chosen]
vec = all_v[:, chosen]
amp = np.array([source_vec @ vec[:size], source_vec @ vec[size:]])
interloper_part = bare_state @ overlap @ vec[size:]
nu1_levels = 1 / np.sqrt(-2 * E)


# ---------- Side two: short-range solutions and Coulomb matching ----------
def inner_solutions(energy, threshold2):
    """Two regular solutions: values, slopes, dipole integrals [channel, sol]."""
    shift = np.diag([0.0, threshold2]) - energy * np.eye(2)

    def rhs(r, y):
        u, du, _ = y.reshape(3, 2, 2)
        pot = strength * np.exp(-(r / pot_range)**2) + shift - np.eye(2) / r
        return np.concatenate([du.ravel(), (2 * pot @ u).ravel(),
                               (source(r) * u).ravel()])

    r0 = 1e-5
    start = np.array([np.eye(2) * (r0 - r0**2), np.eye(2) * (1 - 2 * r0),
                      np.zeros((2, 2))]).ravel()
    sol = solve_ivp(rhs, (r0, r_match), start, method="DOP853",
                    rtol=1e-11, atol=1e-14)
    assert sol.success
    return sol.y[:, -1].reshape(3, 2, 2)


def closed_pair(nu):
    """f, f', g, g', w, w' at r_match; w decays at infinity."""
    nu, r = mp.mpf(float(nu)), mp.mpf(r_match)

    def regular(s):
        return nu * mp.whitm(nu, mp.mpf(1) / 2, 2 * s / nu)

    def decaying(s):
        return -mp.whitw(nu, mp.mpf(1) / 2, 2 * s / nu) / mp.gamma(nu)

    f, df = regular(r), mp.diff(regular, r)
    w, dw = decaying(r), mp.diff(decaying, r)
    c, s = mp.cospi(nu), mp.sinpi(nu)
    g, dg = (w - c * f) / s, (dw - c * df) / s
    return [float(mp.re(t)) for t in (f, df, g, dg, w, dw)]


def short_range(energy, threshold2):
    """K11, K12, K22 and dipole amplitudes of the standard solutions."""
    u, du, dip = inner_solutions(energy, threshold2)
    alpha, beta = np.zeros((2, 2)), np.zeros((2, 2))
    for ch, thr in enumerate((0.0, threshold2)):
        f, df, g, dg, _, _ = closed_pair(1 / np.sqrt(2 * (thr - energy)))
        assert abs(f * dg - df * g - 2 / np.pi) < 1e-9
        alpha[ch] = (u[ch] * dg - du[ch] * g) * np.pi / 2
        beta[ch] = (f * du[ch] - df * u[ch]) * np.pi / 2
    inv = np.linalg.inv(alpha)
    K = -beta @ inv
    assert abs(K[0, 1] - K[1, 0]) < 1e-6
    m = dip @ inv
    return np.array([K[0, 0], K[0, 1], K[1, 1], *m.ravel()])


def smooth_table(threshold2):
    cheb = np.cos(np.pi * (np.arange(7) + 0.5) / 7)
    energies = -0.0085 + 0.0075 * cheb
    return BarycentricInterpolator(
        energies, np.array([short_range(e, threshold2) for e in energies]))


def fano(energy, threshold2, table, mix):
    """eps, q, B and background phase from the short-range parameters."""
    K11, K12, K22, m11, m12, m21, m22 = np.asarray(table(energy)).T
    d1 = mix[0] * m11 + mix[1] * m21
    d2 = mix[0] * m12 + mix[1] * m22
    G = K12**2 / (1 + K11**2)
    nu2 = 1 / np.sqrt(2 * (threshold2 - energy))
    eps = (np.tan(np.pi * nu2) + K22 - K11 * G) / G
    q = K11 - d2 * (1 + K11**2) / (d1 * K12)
    return eps, q, d1**2 / (1 + K11**2), np.arctan(K11)


def resonance(threshold2, table, lo, hi):
    center = brentq(lambda e: fano(e, threshold2, table, mix_plus)[0], lo, hi)
    h = 1e-6
    slope = (fano(center + h, threshold2, table, mix_plus)[0]
             - fano(center - h, threshold2, table, mix_plus)[0]) / (2 * h)
    return center, 2 / slope


table = smooth_table(gap)


def level_count(energy):
    eps, _, _, phase0 = fano(energy, gap, table, mix_plus)
    delta = phase0 - np.pi / 2 + np.arctan(eps)
    return 1 / np.sqrt(-2 * energy) + delta / np.pi


# Levels: the total phase must be an integer multiple of pi, none skipped
count = level_count(E)
level_error = np.max(np.abs(count - np.round(count)))
assert level_error < 1e-5, level_error
assert np.all(np.diff(np.round(count)) == 1)

# Strengths: diagonalization against the sampled Fano profile, both signs
step = 1e-6
density = (level_count(E + step) - level_count(E - step)) / (2 * step)
center, width = resonance(gap, table, -0.0155, -0.0015)
cases = {}
strength_error = 0.0
for name, mix in (("plus", mix_plus), ("minus", mix_minus)):
    eps, q, B, _ = fano(E, gap, table, mix)
    D2 = (mix @ amp)**2
    sampled = D2 * density / B
    err = np.max(np.abs(sampled - (q + eps)**2 / (1 + eps**2)))
    strength_error = max(strength_error, err)
    assert err < 1e-4, (name, err)

    def zero_function(e, mix=mix):
        ep, qq, _, _ = fano(e, gap, table, mix)
        return ep + qq

    zero = brentq(zero_function, -0.0155, -0.0015)
    place = np.searchsorted(E, zero)
    weakest = int(np.argmin(D2 * nu1_levels**3))
    assert weakest in (place - 1, place)
    osc = 2 / 9 * (E - lower_energy) * D2
    q_center = float(fano(center, gap, table, mix)[1])
    cases[name] = dict(zero=zero, sampled=sampled, osc=osc, q=q_center,
                       weakest=weakest)
assert (cases["plus"]["zero"] - center) * (cases["minus"]["zero"] - center) < 0

# Cause: background amplitude changes sign relative to the interloper component
eps, q_direct, _, _ = fano(E, gap, table, np.array([1.0, 0.0]))
far = np.abs(eps) > np.abs(q_direct) + 0.5
assert np.any(eps[far] < 0) and np.any(eps[far] > 0)
relative = np.sign(amp[0] * interloper_part * eps)[far]
assert np.all(relative == relative[0])

# A mixture that darkens one level must put the formula's zero on that level
dark = cases["plus"]["weakest"]
ratio = -amp[0, dark] / amp[1, dark]
eps_dark, q_dark, _, _ = fano(E[dark], gap, table, np.array([1.0, ratio]))
assert abs(eps_dark + q_dark) < 1e-3


# ---------- Interloper above threshold 1: direct continuum solution ----------
def continuum_strength(energy, threshold2, mix):
    u, du, dip = inner_solutions(energy, threshold2)
    w, dw = closed_pair(1 / np.sqrt(2 * (threshold2 - energy)))[4:]
    growth = u[1] * dw - du[1] * w
    combo = np.array([growth[1], -growth[0]])
    kk = mp.sqrt(2 * mp.mpf(float(energy)))
    scale = mp.sqrt(2 / (mp.pi * kk))

    def f_open(r):
        return scale * mp.re(mp.coulombf(0, -1 / kk, kk * r))

    def g_open(r):
        return -scale * mp.re(mp.coulombg(0, -1 / kk, kk * r))

    r = mp.mpf(r_match)
    f, df, g, dg = [float(t) for t in (f_open(r), mp.diff(f_open, r),
                                       g_open(r), mp.diff(g_open, r))]
    assert abs(f * dg - df * g - 2 / np.pi) < 1e-8
    u1, du1 = u[0] @ combo, du[0] @ combo
    a = (u1 * dg - du1 * g) * np.pi / 2
    b = (f * du1 - df * u1) * np.pi / 2
    return (mix @ dip @ combo)**2 / (a * a + b * b)


table_above = smooth_table(gap_above)
center_above, width_above = resonance(gap_above, table_above, -0.001, 0.016)
q_above = float(fano(center_above, gap_above, table_above, mix_plus)[1])
continuum_rows = []
for offset in (-1.0, -0.5, 0.0, 0.5, 1.0):
    e = center_above + offset * width_above
    assert e > 0
    ep, qq, B, _ = fano(e, gap_above, table_above, mix_plus)
    direct = continuum_strength(e, gap_above, mix_plus) / B
    formula = (qq + ep)**2 / (1 + ep**2)
    assert abs(direct - formula) < 1e-3, (e, direct, formula)
    continuum_rows.append((e, direct, formula))

# ---------- Output ----------
K11, K12, K22 = table(center)[:3]
print("Energies are relative to threshold 1")
print(f"Potential strengths V11, V22, V12: {strength[0,0]:.2f}, "
      f"{strength[1,1]:.2f}, {strength[0,1]:.2f} hartree")
print(f"Potential range: {pot_range:.1f} bohr; lower orbital exponent: "
      f"{zeta:.1f} 1/bohr")
print(f"Lower-state energy: {lower_energy:.2f} hartree; channel weights: "
      f"{weights[0]:.1f}, {weights[1]:.1f}")
print(f"Bare interloper energy: {bare_below:.4f} hartree")
print(f"Threshold gap I2-I1: {gap:.6f} hartree")
print(f"K11, K12, K22 at eps=0: {K11:.5f}, {K12:.5f}, {K22:.5f}")
print(f"Energy of eps=0: {center:.6f} hartree = {center*HARTREE_EV:.5f} eV")
print(f"Width Gamma: {width:.6f} hartree = {width*HARTREE_EV:.5f} eV")
for name in ("plus", "minus"):
    c = cases[name]
    print(f"Relative sign {name}: q = {c['q']:.4f}, zero at {c['zero']:.6f} "
          f"hartree = {c['zero']*HARTREE_EV:.5f} eV")
    print(f"  weakest scaled line: nu1 = {nu1_levels[c['weakest']]:.4f}, "
          f"f = {c['osc'][c['weakest']]:.3e}")
q_only1 = float(fano(center, gap, table, np.array([1.0, 0.0]))[1])
print(f"q at eps=0 for lower state in channel 1 only: {q_only1:.4f}")
print("Levels: nu1 | E (hartree) | eps | dn/dE (1/hartree) | "
      "D^2(dn/dE)/B plus, minus | f plus, minus")
for i in range(len(E)):
    print(f"{nu1_levels[i]:8.4f} {E[i]:10.6f} {eps[i]:8.3f} {density[i]:8.1f} "
          f"{cases['plus']['sampled'][i]:8.4f} {cases['minus']['sampled'][i]:8.4f} "
          f"{cases['plus']['osc'][i]:.3e} {cases['minus']['osc'][i]:.3e}")
print(f"Largest level-count error: {level_error:.1e}")
print(f"Largest error of D^2(dn/dE)/B: {strength_error:.1e}")
print(f"Mixture that darkens nu1 = {nu1_levels[dark]:.4f}: "
      f"c2/c1 = {ratio:.5f}, eps = {eps_dark:.4f}, q = {q_dark:.4f}")
print(f"Interloper moved up: bare energy {bare_above:.4f} hartree, "
      f"gap {gap_above:.6f} hartree")
print(f"Continuum resonance (plus): center {center_above:.6f} hartree, "
      f"Gamma {width_above:.6f} hartree, q {q_above:.4f}")
print("Continuum: E (hartree) | direct strength/B | Fano formula")
for e, direct, formula in continuum_rows:
    print(f"{e:10.6f} {direct:9.5f} {formula:9.5f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Energies are relative to threshold 1
Potential strengths V11, V22, V12: -0.20, -0.30, 0.25 hartree
Potential range: 2.0 bohr; lower orbital exponent: 3.0 1/bohr
Lower-state energy: -4.50 hartree; channel weights: 0.7, 0.3
Bare interloper energy: -0.0070 hartree
Threshold gap I2-I1: 0.053211 hartree
K11, K12, K22 at eps=0: 0.28779, -0.35273, 0.41838
Energy of eps=0: -0.006948 hartree = -0.18906 eV
Width Gamma: 0.002664 hartree = 0.07249 eV
Relative sign plus: q = 2.8371, zero at -0.010433 hartree = -0.28390 eV
  weakest scaled line: nu1 = 6.8125, f = 2.289e-06
Relative sign minus: q = -0.8425, zero at -0.005810 hartree = -0.15809 eV
  weakest scaled line: nu1 = 9.2016, f = 1.278e-07
q at eps=0 for lower state in channel 1 only: 1.3688
Levels: nu1 | E (hartree) | eps | dn/dE (1/hartree) | D^2(dn/dE)/B plus, minus | f plus, minus
  5.8670  -0.014526   -7.300    209.9   0.3684   1.2227 1.576e-04 2.329e-04
  6.8125  -0.010773   -3.143    343.1   0.0088   1.4621 2.289e-06 1.676e-04
  7.6857  -0.008464   -1.171    561.0   1.1678   1.7115 1.835e-04 1.188e-04
  8.4313  -0.007034   -0.065    837.9   7.6544   0.8195 8.019e-04 3.785e-05
  9.2016  -0.005905    0.772    925.0   8.1680   0.0031 7.725e-04 1.278e-07
 10.0981  -0.004903    1.500   1100.5   5.7947   0.1336 4.593e-04 4.655e-06
 11.0533  -0.004092    2.086   1393.4   4.5359   0.2898 2.832e-04 7.949e-06
 12.0301  -0.003455    2.548   1771.9   3.8769   0.3893 1.900e-04 8.374e-06
 13.0162  -0.002951    2.916   2229.7   3.4892   0.4535 1.357e-04 7.736e-06
 14.0071  -0.002548    3.212   2769.0   3.2389   0.4974 1.013e-04 6.820e-06
 15.0008  -0.002222    3.455   3393.8   3.0658   0.5289 7.816e-05 5.908e-06
 15.9961  -0.001954    3.656   4109.6   2.9401   0.5523 6.185e-05 5.090e-06
 16.9925  -0.001732    3.825   4921.9   2.8452   0.5704 4.994e-05 4.385e-06
 17.9897  -0.001545    3.967   5836.5   2.7715   0.5847 4.100e-05 3.787e-06
Largest level-count error: 1.3e-11
Largest error of D^2(dn/dE)/B: 7.3e-07
Mixture that darkens nu1 = 6.8125: c2/c1 = 0.82791, eps = -3.1426, q = 3.1426
Interloper moved up: bare energy 0.0080 hartree, gap 0.068211 hartree
Continuum resonance (plus): center 0.008084 hartree, Gamma 0.002642 hartree, q 2.9385
Continuum: E (hartree) | direct strength/B | Fano formula
  0.005441   0.12388   0.12388
  0.006763   1.78628   1.78628
  0.008084   8.63474   8.63474
  0.009405   7.82501   7.82501
  0.010726   4.98490   4.98490
ALL CHECKS PASSED
```
